# Exciton size from alloy linewidths in CdS₁₋ₓSeₓ

An alloy exciton has a broadened line because each exciton samples a finite number of lattice sites, and the composition of a finite sample fluctuates. The linewidth therefore carries a count of the sites sampled. This tutorial takes peak energies and linewidths of CdS₁₋ₓSeₓ, infers that count, converts it into an exciton radius, and carries the errors of the data through to the result.

## 1. The data

The readings below were made for this exercise and rounded as laboratory data are. Widths are full widths at half maximum (FWHM).

| Sample | $x$ | Peak energy (eV) | FWHM (meV) |
|---|---|---|---|
| 0 | 0 | not used | 3.0 |
| 1 | 0.2 | 2.263 | 7.8 |
| 2 | 0.5 | 2.024 | 7.6 |
| 3 | 0.8 | 1.842 | 5.0 |

Each peak energy has a standard error $\delta E$ of 2 meV, and each width a standard error $\delta\Gamma$ of 0.2 meV. The errors are independent, and the compositions are taken as free of error.

Samples 0 and 2 supply the widths for the inference. Samples 1 and 3 supply peak energies, and their widths are held back to test the model.

## 2. Premises of the model

1. S and Se share the anion sublattice, which has $N_0$ sites per volume. Each site holds Se with probability $x$, independently of the others.
2. The exciton binding energy is the same at all $x$. The peak energy $E(x)$ then has the same slope as the gap, $E'=dE/dx=dE_g/dx$.
3. One carrier moves around a heavy partner at rest. The composition shifts the band edge of the moving carrier and leaves the other edge in place.
4. The moving carrier is in a 1s state of radius $a$,
$$|\psi(r)|^2=\frac{e^{-2r/a}}{\pi a^3}.$$
5. The composition fluctuation acts to first order, and $|\psi|^4$ varies little between neighbouring sites.
6. Exciton centres are spread evenly over the crystal, and all contribute equally to the line.
7. All other broadening is Gaussian, independent of the alloy fluctuation, and equally wide in all samples.

## 3. From site statistics to linewidth

Let $c_i=1$ if site $i$ holds Se and $c_i=0$ if it holds S. Give each site a contact potential of strength $E'/N_0$ times its deviation $c_i-x$. A uniform rise $\delta x$ in composition then shifts the energy by $E'\,\delta x$, as it must. The first-order shift of one exciton is

$$\varepsilon=\frac{E'}{N_0}\sum_i (c_i-x)\,|\psi(\mathbf r_i)|^2 .$$

Each $c_i$ has variance $x(1-x)$, and variances of independent terms add:

$$\sigma^2=\frac{E'^2x(1-x)}{N_0^2}\sum_i|\psi(\mathbf r_i)|^4
=\frac{E'^2x(1-x)}{N_0}\int|\psi|^4\,d^3r .$$

The last step replaces the sum over sites by $N_0$ times an integral, as premise 5 permits. Now define the exciton volume and the effective number of sites:

$$V_{\rm exc}=\frac{1}{\int|\psi|^4d^3r},\qquad N=N_0V_{\rm exc},\qquad \sigma=|E'|\sqrt{\frac{x(1-x)}{N}} .$$

This is the binomial result for $N$ sites of equal weight. For the 1s state,

$$\int|\psi|^4d^3r=\frac{4\pi}{\pi^2a^6}\int_0^\infty r^2e^{-4r/a}\,dr
=\frac{4}{\pi a^6}\cdot\frac{2a^3}{64}=\frac{1}{8\pi a^3},$$

so that $V_{\rm exc}=8\pi a^3$.

A site at the exciton centre contributes the largest share of the variance, namely $|\psi(0)|^4/(N_0\int|\psi|^4d^3r)=8/(\pi N_0a^3)$. This share tends to zero as $N_0a^3$ grows, and the central limit theorem then makes the distribution of $\varepsilon$ Gaussian. A Gaussian falls to half its maximum at $\pm\sigma\sqrt{2\ln2}$, so the alloy part of the FWHM is

$$\Gamma_{\rm alloy}=2\sqrt{2\ln 2}\;|E'|\sqrt{\frac{x(1-x)}{N_0V_{\rm exc}}} .$$

Convolving two Gaussians adds their variances, and hence the squares of their widths:

$$\Gamma^2=\Gamma_0^2+\Gamma_{\rm alloy}^2 .$$

At $x=0$ the alloy part vanishes, so sample 0 gives $\Gamma_0$ directly.

## 4. Step one: the slope of the gap

Take $E(x)$ as a quadratic through the three peak energies, which are equally spaced in composition by $\Delta=x_2-x_1=x_3-x_2$. Its slope at the middle sample and its quadratic coefficient $b$ are

$$E'_2=\frac{E_3-E_1}{2\Delta},\qquad b=\frac{E_1-2E_2+E_3}{2\Delta^2}.$$

The data give $E'_2$ = −0.702 eV and $b$ = 0.317 eV, both per unit of $x$ as it enters the polynomial.

Independent errors add in quadrature. The slope contains two energies with coefficients $\pm1/(2\Delta)$. In $b$ the three coefficients are in the ratio $1:-2:1$, whose squares sum to 6. Hence

$$\delta E'_2=\frac{\sqrt2\,\delta E}{2\Delta},\qquad \delta b=\frac{\sqrt6\,\delta E}{2\Delta^2},$$

or 0.0047 eV and 0.027 eV.

## 5. Step two: sites, volume and radius

Removing the background from sample 2 leaves

$$\Gamma_{\rm alloy,2}=\sqrt{\Gamma_2^2-\Gamma_0^2},$$

which is 6.98 meV. Solving the width formula for the number of sites gives

$$N=\frac{8\ln2\;x_2(1-x_2)\,E_2'^2}{\Gamma_2^2-\Gamma_0^2}.$$

The result is $N$ = 1.40 × 10⁴. This step needs no lattice data and no shape for the wave function. The composition seen by one exciton has a standard deviation $\sqrt{x_2(1-x_2)/N}$ of 0.423 percentage points.

The site density turns the count into a volume. The hexagonal wurtzite cell has volume $\tfrac{\sqrt3}{2}a_{\rm lat}^2c_{\rm lat}$ and holds two anions, so

$$N_0=\frac{4}{\sqrt3\,a_{\rm lat}^2c_{\rm lat}} .$$

The model assigns the alloy the lattice constants of CdS, 4.136 Å and 6.714 Å (compiled values, Biswas 2022). This gives $N_0$ = 20.1 nm⁻³ and $V_{\rm exc}=N/N_0$ = 696 nm³. With $V_{\rm exc}=8\pi a^3$,

$$a=\left[\frac{\ln2\;x_2(1-x_2)\,E_2'^2}{\pi N_0(\Gamma_2^2-\Gamma_0^2)}\right]^{1/3},$$

and the inferred radius is $a$ = 3.03 nm. At this radius, a site at the exciton centre supplies 0.46 % of the variance.

## 6. How the errors carry through

Take the logarithm of the last formula, with $N_0$ and $x_2$ fixed:

$$\ln a=\tfrac23\ln|E'_2|-\tfrac13\ln(\Gamma_2^2-\Gamma_0^2)+\text{const}.$$

Its differential is

$$\frac{da}{a}=\frac23\left[\frac{dE'_2}{E'_2}-\frac{\Gamma_2\,d\Gamma_2-\Gamma_0\,d\Gamma_0}{\Gamma_2^2-\Gamma_0^2}\right].$$

For small independent errors the terms add in quadrature:

$$\frac{\delta a}{a}=\frac23\sqrt{\left(\frac{\delta E'_2}{E'_2}\right)^2+\frac{(\Gamma_2^2+\Gamma_0^2)\,\delta\Gamma^2}{(\Gamma_2^2-\Gamma_0^2)^2}} .$$

The three sources share the error variance of $a$ as follows.

| Source | Share of variance (%) |
|---|---|
| Width of sample 2 | 83 |
| Width of sample 0 | 13 |
| Slope $E'_2$ | 3.9 |

The result is $a$ = 3.03 nm with a standard error of 0.069 nm, or 2.3 %. Since $N\propto a^3$ at fixed $N_0$, the relative error of $N$ is three times as large, 6.8 %.

The table shows where effort pays: the width of sample 2 contributes more than the other two sources together. The denominator $\Gamma_2^2-\Gamma_0^2$ adds a warning. As the background width approaches the total width, the error of $a$ diverges.

An error in the site density enters through $a\propto N_0^{-1/3}$. A small fractional error in $N_0$ therefore changes $a$ by one third of that fraction, with opposite sign.

## 7. Testing the model on the held-back widths

The slopes of the quadratic at the outer samples are

$$E'_1=\frac{-3E_1+4E_2-E_3}{2\Delta},\qquad E'_3=\frac{E_1-4E_2+3E_3}{2\Delta},$$

or −0.892 eV and −0.512 eV. If $N$ is the same in all alloy samples, it cancels from the ratio of two alloy widths. The prediction for $j=1$ or $3$ is then

$$\Gamma_j^2=\Gamma_0^2+\frac{x_j(1-x_j)E_j'^2}{x_2(1-x_2)E_2'^2}\,(\Gamma_2^2-\Gamma_0^2).$$

| Sample | Predicted FWHM (meV) | Reading (meV) |
|---|---|---|
| 1 | 7.71 | 7.8 |
| 3 | 5.06 | 5.0 |

Both predictions agree with the readings to within $\delta\Gamma$. Samples 1 and 3 have the same $x(1-x)$, so the difference between their predicted widths comes entirely from the slope of the gap. A fit with one constant slope would predict equal widths for them.

## 8. Is the inferred radius a Bohr radius?

By premise 3, $a$ is the Bohr radius $a_B$ of the relative motion. In a hydrogenic exciton with relative permittivity $\epsilon_r$, the binding energy is half the magnitude of the Coulomb energy at distance $a_B$:

$$E_b=\frac{e^2}{8\pi\epsilon_0\epsilon_r a_B}.$$

For CdS the compiled binding energy is 0.028 eV (Filip 2021), and the compiled static dielectric constant is 8.42 (Rakita 2019). Taking these values as free of error and assigning them to the alloy gives $a_B$ = 3.05 nm. This agrees with the linewidth result to within $\delta a$.

The comparison also tests premise 3 against an alternative. Suppose that the two carriers have equal masses and that their centre of mass is fixed. Each carrier is then at half the relative distance from the centre, and both densities are 1s densities of radius $a_B/2$. Because the densities coincide, it no longer matters how the gap shift is divided between the bands. The linewidth would then return $a=a_B/2$, or 1.53 nm. The inferred value exceeds this by more than ten standard errors, so these data reject the equal-mass alternative.

## 9. Two shortcuts that bias the radius

**Hard sphere.** Suppose that the exciton density is uniform inside a sphere of radius $R$ and zero outside. Then $V_{\rm exc}=4\pi R^3/3$. The data fix $V_{\rm exc}$, so equating the two volumes gives

$$R=6^{1/3}a .$$

The same spectra would yield 5.50 nm. Conversely, inserting the 1s radius into the sphere formula makes the volume too small by a factor of 6 and the predicted alloy width too large by $\sqrt6$.

**No background correction.** Assigning the whole of $\Gamma_2$ to the alloy multiplies the radius by $[(\Gamma_2^2-\Gamma_0^2)/\Gamma_2^2]^{1/3}$. The result would be 2.86 nm, which is too low by more than twice the standard error $\delta a$.